# Linewidth dependence of coherence heat conductivity for two phonon branches: verification in Python

```python
# Result under test: for two phonon branches with equal full linewidth G (= 1/lifetime)
# and angular-frequency splitting D, the coherence conductivity of the Wigner
# transport equation is B*G/(D^2+G^2); at fixed B and D it peaks at G = D.
# B = (w1+w2)*(C1/w1+C2/w2)*|V12|^2/(2*volume); w: angular frequencies,
# C: mode heat capacities, V12: off-diagonal element of the velocity matrix.
# The population part is A/G with A = sum(C*v^2)/volume, v: group velocities.
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.integrate import quad
from scipy.linalg import solve_sylvester
from scipy.optimize import brentq, minimize_scalar


def peak_position(curve, low, high):
    result = minimize_scalar(lambda x: -curve(x), bounds=(low, high),
                             method="bounded", options={"xatol": 1e-9})
    return result.x


def lorentz(width, splitting=1.0):
    return width / (splitting**2 + width**2)


# ---- Test A: diatomic chain, linear gradient term by central difference in k ----
# This tests the algebra of the formula, not the range of the gradient expansion.
# The splitting is close to the lower frequency here, so at G = D the chain is
# outside the weak-damping regime in which the transport equation is accurate.
# Dimensionless units with hbar = kB = 1.
q0, chain_T = 2.0, 0.7


def dynamical_matrix(q):
    spring1, spring2, mass1, mass2, bond = 1.0, 1.4, 1.0, 1.5, 0.4
    f = -(spring1 * np.exp(1j * q * bond)
          + spring2 * np.exp(-1j * q * (1 - bond))) / np.sqrt(mass1 * mass2)
    total = spring1 + spring2
    return np.array([[total / mass1, f], [np.conj(f), total / mass2]])


def frequency_matrix(q):
    squares, vectors = np.linalg.eigh(dynamical_matrix(q))
    return (vectors * np.sqrt(squares)) @ vectors.conj().T


chain_w, chain_U = np.linalg.eigh(frequency_matrix(q0))
chain_D = chain_w[1] - chain_w[0]
x = chain_w / chain_T
chain_dn = x / chain_T / (4 * np.sinh(x / 2)**2)
step = 1e-4
V_root = chain_U.conj().T @ (frequency_matrix(q0 + step)
                             - frequency_matrix(q0 - step)) @ chain_U / (2 * step)
V_dyn = chain_U.conj().T @ (dynamical_matrix(q0 + step)
                            - dynamical_matrix(q0 - step)) @ chain_U / (2 * step)
V_dyn = V_dyn / (chain_w[:, None] + chain_w[None, :])
assert np.allclose(V_root, V_dyn, atol=1e-7)
assert abs(V_dyn[0, 1]) > 1e-3


def chain_coherence(width1, width2):
    equilibrium = (chain_U * chain_dn) @ chain_U.conj().T
    damping = (chain_U * np.array([width1, width2])) @ chain_U.conj().T

    def response(k):
        plus, minus = frequency_matrix(q0 + k / 2), frequency_matrix(q0 - k / 2)
        source = -1j * (plus @ equilibrium - equilibrium @ minus)
        return solve_sylvester(1j * plus + damping / 2,
                               -1j * minus + damping / 2, source)

    per_gradient = (response(step) - response(-step)) / (2j * step)
    N = chain_U.conj().T @ per_gradient @ chain_U
    flux = 0.5 * chain_w.sum() * (V_root[0, 1] * N[1, 0] + V_root[1, 0] * N[0, 1])
    assert abs(flux.imag) < 1e-5 * abs(flux.real)
    return -flux.real


chain_B = 0.5 * chain_w.sum() * chain_dn.sum() * abs(V_dyn[0, 1])**2
for w1, w2 in [(0.2, 0.2), (1.0, 1.0), (3.0, 3.0), (0.4, 1.8)]:
    direct = chain_coherence(w1 * chain_D, w2 * chain_D)
    formula = chain_B * lorentz(0.5 * (w1 + w2) * chain_D, chain_D)
    assert abs(direct / formula - 1) < 1e-5
chain_peak = peak_position(
    lambda g: chain_coherence(g * chain_D, g * chain_D) / chain_B, 0.1, 5)
unequal_peak = peak_position(
    lambda g: chain_coherence(1.5 * g * chain_D, 0.5 * g * chain_D) / chain_B, 0.1, 5)
assert abs(chain_peak - 1) < 1e-4 and abs(unequal_peak - 1) < 1e-4


# ---- Test B: overlap of two spectral lines, splitting = 1 ----
def line_overlap(width1, width2):
    def line(freq, centre, full_width):
        half = full_width / 2
        return half / np.pi / ((freq - centre)**2 + half**2)
    value = quad(lambda f: line(f, -0.5, width1) * line(f, 0.5, width2),
                 -np.inf, np.inf, epsabs=1e-11, epsrel=1e-10, limit=300)[0]
    return np.pi * value


for w1, w2 in [(0.3, 0.3), (1, 1), (3, 3), (0.6, 1.4)]:
    assert abs(line_overlap(w1, w2) - lorentz((w1 + w2) / 2)) < 1e-7
half_height = line_overlap(1, 1) / 2
half_low = brentq(lambda g: line_overlap(g, g) - half_height, 0.1, 1)
half_high = brentq(lambda g: line_overlap(g, g) - half_height, 1, 8)
assert abs(half_low - (2 - np.sqrt(3))) < 1e-6
assert abs(half_high - (2 + np.sqrt(3))) < 1e-6

# ---- Test C: the total has a local maximum only for B/A above 8 ----
grid = np.linspace(0.2, 2, 20001)
assert np.all(np.diff(1 / grid + 7.9 * lorentz(grid)) < 0)
assert np.any(np.diff(1 / grid + 8.1 * lorentz(grid)) > 0)

# ---- Worked example: illustrative pair, cell and spectrum roughly as in In2O3 ----
# V12 is a chosen, generous value: simple spring models of the In2O3 structure give
# about 300 m/s for neighbouring branches near 5 THz, and B scales as |V12|^2.
THz = 2 * np.pi * 1e12
top_frequency = 18.0              # THz, rough
branches = 3 * 40                 # 40 atoms in the primitive cell
lattice_constant = 1.0e-9         # m, rough; body-centred cubic
volume = lattice_constant**3 / 2
centre, T0 = 5.0, 300.0           # THz, K
V12, v_group = 1000.0, 500.0      # m/s
spacing = top_frequency / branches
D = spacing * THz
w_pair = np.array([centre - spacing / 2, centre + spacing / 2]) * THz


def heat_capacity(w, T):
    y = hbar * w / (kB * T)
    return kB * (y / 2 / np.sinh(y / 2))**2


def coherence_strength(T):
    C = heat_capacity(w_pair, T)
    return w_pair.sum() * (C / w_pair).sum() * V12**2 / (2 * volume)


def solve_transport(w, velocity, width, T):
    """Conductivity from a direct linear solve of the matrix equation."""
    size, dT = len(w), 0.01
    bose = lambda temp: 1 / np.expm1(hbar * w / (kB * temp))
    dn = np.diag((bose(T + dT) - bose(T - dT)) / (2 * dT))
    W, one = np.diag(w), np.eye(size)
    operator = 1j * (np.kron(W, one) - np.kron(one, W)) + width * np.eye(size**2)
    source = -0.5 * (velocity @ dn + dn @ velocity)
    N = np.linalg.solve(operator, source.ravel()).reshape(size, size)
    return -0.5 * hbar * np.trace((W @ velocity + velocity @ W) @ N).real / volume


B = coherence_strength(T0)
C_pair = heat_capacity(w_pair, T0)
A = C_pair.sum() * v_group**2 / volume
V_pair = np.array([[v_group, V12], [V12, v_group]])
for ratio in (0.2, 1.0, 4.0):
    direct = solve_transport(w_pair, V_pair, ratio * D, T0)
    assert abs(direct / (A / (ratio * D) + B * lorentz(ratio * D, D)) - 1) < 1e-6
kappa_peak = B / (2 * D)
V_off = V_pair - np.diag(np.diag(V_pair))
example_peak = peak_position(
    lambda g: solve_transport(w_pair, V_off, g * D, T0) / kappa_peak, 0.1, 5)
assert abs(example_peak - 1) < 1e-4
assert abs(solve_transport(w_pair, V_off, D, T0) / kappa_peak - 1) < 1e-6

# ---- Simple models of effects left out of the pair model ----
# The ladder's upward shift belongs to equal spacing and equal pair strengths.
# In a real spectrum branches bunch and couplings vary, and the peak can lie
# below the mean spacing.
low_split, high_split = 0.5, 1.5  # spread of splittings, in units of D
spread_peak = peak_position(
    lambda g: quad(lambda s: lorentz(g, s), low_split, high_split)[0], 0.1, 5)
assert abs(spread_peak - np.sqrt(low_split * high_split)) < 1e-4


def ladder(width, count):
    """Equally spaced branches, all pairs with equal coupling and weight."""
    n = np.arange(1, count)
    return np.sum((count - n) * lorentz(width, n)) / count


three_peak = peak_position(lambda g: ladder(g, 3), 0.1, 10)
w_three = (centre + spacing * np.array([-1, 0, 1])) * THz
V_three = V12 * (np.ones((3, 3)) - np.eye(3))
three_direct = peak_position(
    lambda g: solve_transport(w_three, V_three, g * D, T0) / kappa_peak, 0.1, 10)
assert abs(three_direct / three_peak - 1) < 0.01  # weights differ slightly
full_peak = peak_position(lambda g: ladder(g, branches), 0.1, 40)
assert full_peak > three_peak > 1

# Linewidth proportional to temperature and equal to the splitting at T0.
sweep_peak = T0 * peak_position(
    lambda t: coherence_strength(t * T0) / B * lorentz(t), 0.2, 5)
assert sweep_peak > T0
sum_frequency_ratio = lorentz(D, w_pair.sum()) / lorentz(D, D)

print(f"Chain: peak linewidth/splitting, equal widths = {chain_peak:.5f}")
print(f"Chain: peak mean width/splitting, widths 3:1 = {unequal_peak:.5f}")
print(f"Half-maximum linewidth/splitting = {half_low:.4f} and {half_high:.4f}")
print(f"Top of spectrum (rough) = {top_frequency:.1f} THz")
print(f"Number of branches = {branches}")
print(f"Lattice constant (rough) = {lattice_constant*1e9:.1f} nm")
print(f"Primitive cell volume = {volume*1e27:.2f} nm^3")
print(f"Temperature = {T0:.0f} K")
print(f"Pair frequencies = {w_pair[0]/THz:.3f} and {w_pair[1]/THz:.3f} THz")
print(f"Splitting, ordinary frequency = {spacing:.3f} THz")
print(f"Splitting, angular frequency = {D*1e-12:.4f} rad/ps")
print(f"Velocity coupling = {V12/1000:.2f} km/s")
print(f"Group velocity of each branch = {v_group/1000:.2f} km/s")
print(f"Heat capacities / kB = {C_pair[0]/kB:.4f} and {C_pair[1]/kB:.4f}")
print(f"Strength B = {B*1e-12:.5f} W/(m K ps)")
print(f"Lifetime at the peak = {1e12/D:.3f} ps")
print(f"Peak coherence conductivity = {kappa_peak:.5f} W/(m K)")
for ratio in (0.1, 0.5, 1.0, 2.0, 10.0):
    print(f"Coherence part at linewidth/splitting {ratio:.1f} = "
          f"{B*lorentz(ratio*D, D):.5f} W/(m K)")
print(f"Population part at the peak = {A/D:.5f} W/(m K)")
print(f"Ratio B/A = {B/A:.3f} (local maximum of total needs > 8)")
print(f"Group velocity at B/A = 8: {v_group*np.sqrt(B/A/8)/1000:.3f} km/s")
print(f"Spread of splittings = {low_split*spacing:.3f} to {high_split*spacing:.3f} THz")
print(f"Peak linewidth/mean splitting with spread = {spread_peak:.4f}")
print(f"Peak linewidth/spacing, equal-strength ladder of 3 branches = {three_peak:.3f}")
print(f"Peak linewidth/spacing, equal-strength ladder of {branches} branches = {full_peak:.2f}")
print(f"Peak linewidth, equal-strength ladder of {branches} branches = {full_peak*spacing:.3f} THz")
print(f"Peak temperature if linewidth grows as T = {sweep_peak:.1f} K")
print(f"Linewidth/mean frequency at pair peak = {D/w_pair.mean():.4f}")
print(f"Sum-frequency/difference-frequency weight = {sum_frequency_ratio:.2e}")
print(f"Length coupling velocity x lifetime = {V12/D*1e9:.3f} nm")
print("all good")
```

Printed output:

```
Chain: peak linewidth/splitting, equal widths = 1.00000
Chain: peak mean width/splitting, widths 3:1 = 1.00000
Half-maximum linewidth/splitting = 0.2679 and 3.7321
Top of spectrum (rough) = 18.0 THz
Number of branches = 120
Lattice constant (rough) = 1.0 nm
Primitive cell volume = 0.50 nm^3
Temperature = 300 K
Pair frequencies = 4.925 and 5.075 THz
Splitting, ordinary frequency = 0.150 THz
Splitting, angular frequency = 0.9425 rad/ps
Velocity coupling = 1.00 km/s
Group velocity of each branch = 0.50 km/s
Heat capacities / kB = 0.9498 and 0.9468
Strength B = 0.05239 W/(m K ps)
Lifetime at the peak = 1.061 ps
Peak coherence conductivity = 0.02779 W/(m K)
Coherence part at linewidth/splitting 0.1 = 0.00550 W/(m K)
Coherence part at linewidth/splitting 0.5 = 0.02223 W/(m K)
Coherence part at linewidth/splitting 1.0 = 0.02779 W/(m K)
Coherence part at linewidth/splitting 2.0 = 0.02223 W/(m K)
Coherence part at linewidth/splitting 10.0 = 0.00550 W/(m K)
Population part at the peak = 0.01389 W/(m K)
Ratio B/A = 4.001 (local maximum of total needs > 8)
Group velocity at B/A = 8: 0.354 km/s
Spread of splittings = 0.075 to 0.225 THz
Peak linewidth/mean splitting with spread = 0.8660
Peak linewidth/spacing, equal-strength ladder of 3 branches = 1.119
Peak linewidth/spacing, equal-strength ladder of 120 branches = 4.23
Peak linewidth, equal-strength ladder of 120 branches = 0.635 THz
Peak temperature if linewidth grows as T = 327.8 K
Linewidth/mean frequency at pair peak = 0.0300
Sum-frequency/difference-frequency weight = 4.50e-04
Length coupling velocity x lifetime = 1.061 nm
all good
```
